# Does a thicker gate dielectric always make the GaN threshold more positive?: test program

```python
"""Threshold of a metal/insulator/barrier/GaN gate against insulator thickness.

Result under test (fixed charges, threshold = channel band edge at Fermi level):
  V_th = PHI0 - q (N_pol - N_buf) t_b/eps_b - q S t_i/eps_i - q n_i t_i^2/(2 eps_i)
  S = N_pol + N_int - N_buf
N_pol: polarization sheet at the barrier/channel junction; N_int: net sheet at
the insulator/barrier interface; N_buf: ionized buffer acceptors per area;
n_i: uniform positive charge density in the insulator; t, eps: thickness and
permittivity of insulator (i) and barrier (b); PHI0: metal/insulator barrier
minus both conduction-band steps.
Independent road: nonlinear Poisson equation with Fermi-Dirac electrons;
threshold is found by linear extrapolation of electron density to zero.
SI units inside; sheet densities are printed in cm^-2.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0, k, h, m_e
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NM, SHEET = 1e-9, 1e16             # 1e16 m^-2 = 1e12 cm^-2
TEMP = 300.0
VT = k * TEMP / q
MASS_RATIO = 0.2
NC = 2 * (2 * np.pi * MASS_RATIO * m_e * k * TEMP / h**2) ** 1.5
KAPPA_I, KAPPA_B, KAPPA_C = 9.0, 9.0, 8.9
EPS_I, EPS_B, EPS_C = [x * epsilon_0 for x in (KAPPA_I, KAPPA_B, KAPPA_C)]
METAL_BARRIER, STEP_IB, STEP_BC = 3.5, 1.8, 0.3
PHI0 = METAL_BARRIER - STEP_IB - STEP_BC
T_B, W_BUF = 5 * NM, 300 * NM
ACCEPTORS = 2e22                   # m^-3
N_BUF = ACCEPTORS * W_BUF
N_POL = 10 * SHEET
N_LOW, N_HIGH = 1 * SHEET, 3 * SHEET

# Fermi-Dirac integral of order 1/2 by quadrature, tabulated as a logarithm
u = np.linspace(0, 10, 1501)
eta_table = np.linspace(-15, 40, 551)
integrand = 2 * u**2 / (1 + np.exp(np.minimum(u**2 - eta_table[:, None], 600)))
fd_table = 2 / np.sqrt(np.pi) * np.sum(
    (integrand[:, 1:] + integrand[:, :-1]) / 2 * np.diff(u), axis=1)
log_fd = CubicSpline(eta_table, np.log(fd_table))
log_fd_slope = log_fd.derivative()


def electrons(potential):
    """Electron density and its derivative; potential = (E_F - E_C)/q."""
    eta = potential / VT
    mid = np.clip(eta, -15, 40)
    value = np.exp(log_fd(mid))
    slope = value * log_fd_slope(mid)
    low = np.exp(np.clip(eta, -700, -15))
    big = np.maximum(eta, 40)
    c = 4 / (3 * np.sqrt(np.pi))
    high = c * (big**1.5 + np.pi**2 / 8 / big**0.5)
    high_slope = c * (1.5 * big**0.5 - np.pi**2 / 16 / big**1.5)
    value = np.where(eta < -15, low, np.where(eta > 40, high, value))
    slope = np.where(eta < -15, low, np.where(eta > 40, high_slope, slope))
    return NC * value, NC * slope / VT


def to_nodes(cell_values):
    """Share each cell's content equally between its two end nodes."""
    nodes = np.zeros(len(cell_values) + 1)
    nodes[:-1] += cell_values / 2
    nodes[1:] += cell_values / 2
    return nodes


class Stack:
    def __init__(self, t_i, n_int, n_pol=N_POL, n_bulk=0.0, step=STEP_BC):
        ni, nb, nc = 20, 20, 180
        s = np.linspace(0, 1, nc + 1)
        channel = W_BUF * np.expm1(6 * s) / np.expm1(6)
        cells = np.concatenate([np.full(ni, t_i / ni), np.full(nb, T_B / nb),
                                np.diff(channel)])
        layer = np.repeat([0, 1, 2], [ni, nb, nc])
        self.coupling = np.array([EPS_I, EPS_B, EPS_C])[layer] / cells
        self.w_bar = to_nodes(cells * (layer == 1))
        self.w_ch = to_nodes(cells * (layer == 2))
        fixed = to_nodes(cells * (layer == 0)) * n_bulk
        fixed -= self.w_ch * ACCEPTORS
        fixed[ni] += n_int
        fixed[ni + nb] += n_pol
        self.fixed, self.step = q * fixed, step

    def densities(self, gate_voltage):
        """Sheet electron densities in channel and barrier."""
        c = self.coupling
        right = np.append(c[1:], 0.0)
        phi = np.full(len(c) + 1, -50.0)
        phi[0] = gate_voltage - PHI0
        for _ in range(400):
            n_ch, d_ch = electrons(phi)
            n_bar, d_bar = electrons(phi - self.step)
            charge = self.fixed - q * (self.w_ch * n_ch + self.w_bar * n_bar)
            slope = q * (self.w_ch * d_ch + self.w_bar * d_bar)
            flux = c * np.diff(phi)
            residual = np.append(flux[1:], 0.0) - flux + charge[1:]
            band = np.zeros((3, len(c)))
            band[0, 1:] = c[1:]
            band[1] = -(c + right) - slope[1:]
            band[2, :-1] = c[1:]
            change = solve_banded((1, 1), band, -residual)
            phi[1:] += change
            if np.max(np.abs(change)) < 1e-8:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        n_ch, n_bar = electrons(phi)[0], electrons(phi - self.step)[0]
        return self.w_ch @ n_ch, self.w_bar @ n_bar

    def threshold(self):
        """Extrapolated threshold, swing between two densities, upper voltage."""
        v1, v2 = [brentq(lambda v: self.densities(v)[0] / target - 1,
                         -25, 25, xtol=1e-7) for target in (N_LOW, N_HIGH)]
        return v1 - N_LOW * (v2 - v1) / (N_HIGH - N_LOW), v2 - v1, v2


def formula(t_i, n_int, n_pol=N_POL, n_bulk=0.0):
    total = n_pol + n_int - N_BUF
    return (PHI0 - q * (n_pol - N_BUF) * T_B / EPS_B
            - q * total * t_i / EPS_I - q * n_bulk * t_i**2 / (2 * EPS_I))


thicknesses = np.array([5, 10, 20]) * NM
balance = -(N_POL - N_BUF)
charges = [5 * SHEET, 0.0, balance, -15 * SHEET]

print(f"temperature {TEMP:.0f} K; electron mass ratio {MASS_RATIO}")
print(f"relative permittivity: insulator {KAPPA_I}, barrier {KAPPA_B}, GaN {KAPPA_C}")
print(f"metal/insulator barrier {METAL_BARRIER} eV; band steps {STEP_IB}, {STEP_BC} eV")
print(f"PHI0 = {PHI0:.2f} V; barrier thickness {T_B/NM:.0f} nm")
print(f"buffer acceptors {ACCEPTORS/1e6:.1e} cm^-3 over {W_BUF/NM:.0f} nm")
print(f"N_pol = {N_POL/1e4:.2e} cm^-2; N_buf = {N_BUF/1e4:.2e} cm^-2")
print(f"balancing N_int = {balance/1e4:.2e} cm^-2")
V0 = formula(0.0, 0.0)
print(f"voltage across barrier at threshold = {PHI0 - V0:.3f} V")
print(f"zero-thickness intercept V0 = {V0:.3f} V")

solved = {}
for n_int in charges:
    total = N_POL + n_int - N_BUF
    print(f"N_int = {n_int/1e4:.2e} cm^-2: S = {total/1e4:.2e} cm^-2, "
          f"slope = {-q*total/EPS_I*NM:.4f} V/nm")
    for t in thicknesses:
        solved[n_int, t] = Stack(t, n_int).threshold()
        print(f"  t_i {t/NM:.0f} nm: V_th formula {formula(t, n_int):.3f} V, "
              f"Poisson {solved[n_int, t][0]:.3f} V")
        assert abs(solved[n_int, t][0] - formula(t, n_int)) < 0.05
    for t in thicknesses[1:]:
        moved = solved[n_int, t][0] - solved[n_int, thicknesses[0]][0]
        expected = formula(t, n_int) - formula(thicknesses[0], n_int)
        assert abs(moved - expected) < 1e-3

positive = charges[0]
for t in thicknesses:
    shift = solved[positive, t][0] - solved[0.0, t][0]
    assert abs(shift + q * positive * t / EPS_I) < 1e-3
    print(f"shift by positive N_int alone, {t/NM:.0f} nm (Poisson) = {shift:.3f} V")

# Sign of the thickness dependence in the computed thresholds
thin, thick = thicknesses[0], thicknesses[-1]
trend = [solved[n, thick][0] - solved[n, thin][0] for n in charges]
assert trend[0] < trend[1] < -0.1 and abs(trend[2]) < 1e-3 and trend[3] > 0.1

field = q * (N_POL + positive - N_BUF) / EPS_I
print(f"insulator field magnitude, positive N_int = {field/1e8:.2f} MV/cm")
swing_thin, swing_thick = solved[positive, thin][1], solved[positive, thick][1]
assert abs(swing_thick - swing_thin
           - q * (N_HIGH - N_LOW) * (thick - thin) / EPS_I) < 1e-3
print(f"gate swing for density {N_LOW/1e4:.0e} to {N_HIGH/1e4:.0e} cm^-2: "
      f"{swing_thin:.3f} V at {thin/NM:.0f} nm, {swing_thick:.3f} V at {thick/NM:.0f} nm")

# The barrier must stay almost empty over the densities used for extrapolation
n_channel, n_barrier = Stack(thick, positive).densities(solved[positive, thick][2])
assert n_barrier < 1e-3 * n_channel
print(f"barrier/channel electron ratio at upper density = {n_barrier/n_channel:.1e}")

# Uniform positive charge inside the insulator
n_bulk = 2e24
print(f"insulator bulk charge density = {n_bulk/1e6:.1e} cm^-3")
for t in thicknesses:
    extra = Stack(t, positive, n_bulk=n_bulk).threshold()[0] - solved[positive, t][0]
    assert abs(extra + q * n_bulk * t**2 / (2 * EPS_I)) < 1e-3
    print(f"  extra shift at {t/NM:.0f} nm (Poisson) = {extra:.3f} V")

# MOS control: the barrier layer is replaced by the insulator, no polarization
mos = [Stack(t, 0.0, n_pol=0.0, step=STEP_IB + STEP_BC).threshold()[0]
       for t in (thin, thick)]
assert mos[1] > mos[0]
assert abs(mos[1] - mos[0] - q * N_BUF * (thick - thin) / EPS_I) < 1e-3
print(f"MOS control, total insulator {(thin+T_B)/NM:.0f} nm: V_th = {mos[0]:.3f} V")
print(f"MOS control, total insulator {(thick+T_B)/NM:.0f} nm: V_th = {mos[1]:.3f} V")

# Limits for a positive threshold, compared with the Poisson solver; at V_th = 0
# some electrons remain at zero gate voltage, so low leakage needs a margin
t_star = EPS_I * V0 / (q * (N_POL + positive - N_BUF))
limit = EPS_I * V0 / (q * thick) - (N_POL - N_BUF)
v_star = Stack(t_star, positive).threshold()[0]
v_limit = Stack(thick, limit).threshold()[0]
assert abs(v_star) < 0.05 and abs(v_limit) < 0.05
assert Stack(0.5 * t_star, positive).threshold()[0] > 0.05
assert Stack(2 * t_star, positive).threshold()[0] < -0.05
print(f"idealized V_th falls to zero at t_i = {t_star/NM:.2f} nm for positive N_int")
print(f"  Poisson threshold there = {v_star:.3f} V")
print(f"N_int for zero idealized V_th at {thick/NM:.0f} nm = {limit/1e4:.2e} cm^-2")
print(f"  Poisson threshold there = {v_limit:.3f} V")
print("every check passed")
```

Running it gives:

```
temperature 300 K; electron mass ratio 0.2
relative permittivity: insulator 9.0, barrier 9.0, GaN 8.9
metal/insulator barrier 3.5 eV; band steps 1.8, 0.3 eV
PHI0 = 1.40 V; barrier thickness 5 nm
buffer acceptors 2.0e+16 cm^-3 over 300 nm
N_pol = 1.00e+13 cm^-2; N_buf = 6.00e+11 cm^-2
balancing N_int = -9.40e+12 cm^-2
voltage across barrier at threshold = 0.945 V
zero-thickness intercept V0 = 0.455 V
N_int = 5.00e+12 cm^-2: S = 1.44e+13 cm^-2, slope = -0.2895 V/nm
  t_i 5 nm: V_th formula -0.993 V, Poisson -0.986 V
  t_i 10 nm: V_th formula -2.440 V, Poisson -2.433 V
  t_i 20 nm: V_th formula -5.335 V, Poisson -5.329 V
N_int = 0.00e+00 cm^-2: S = 9.40e+12 cm^-2, slope = -0.1890 V/nm
  t_i 5 nm: V_th formula -0.490 V, Poisson -0.483 V
  t_i 10 nm: V_th formula -1.435 V, Poisson -1.428 V
  t_i 20 nm: V_th formula -3.325 V, Poisson -3.318 V
N_int = -9.40e+12 cm^-2: S = -1.00e-04 cm^-2, slope = 0.0000 V/nm
  t_i 5 nm: V_th formula 0.455 V, Poisson 0.462 V
  t_i 10 nm: V_th formula 0.455 V, Poisson 0.462 V
  t_i 20 nm: V_th formula 0.455 V, Poisson 0.462 V
N_int = -1.50e+13 cm^-2: S = -5.60e+12 cm^-2, slope = 0.1126 V/nm
  t_i 5 nm: V_th formula 1.018 V, Poisson 1.025 V
  t_i 10 nm: V_th formula 1.581 V, Poisson 1.588 V
  t_i 20 nm: V_th formula 2.707 V, Poisson 2.714 V
shift by positive N_int alone, 5 nm (Poisson) = -0.503 V
shift by positive N_int alone, 10 nm (Poisson) = -1.005 V
shift by positive N_int alone, 20 nm (Poisson) = -2.011 V
insulator field magnitude, positive N_int = 2.90 MV/cm
gate swing for density 1e+12 to 3e+12 cm^-2: 0.486 V at 5 nm, 1.089 V at 20 nm
barrier/channel electron ratio at upper density = 2.6e-05
insulator bulk charge density = 2.0e+18 cm^-3
  extra shift at 5 nm (Poisson) = -0.050 V
  extra shift at 10 nm (Poisson) = -0.201 V
  extra shift at 20 nm (Poisson) = -0.804 V
MOS control, total insulator 10 nm: V_th = 1.527 V
MOS control, total insulator 25 nm: V_th = 1.708 V
idealized V_th falls to zero at t_i = 1.57 nm for positive N_int
  Poisson threshold there = 0.007 V
N_int for zero idealized V_th at 20 nm = -8.27e+12 cm^-2
  Poisson threshold there = 0.007 V
every check passed
```
